# Scaling sum rules for thermal measurement sensitivities

A periodically heated stack obeys two scaling laws. They fix weighted sums of its sensitivities and of the error coefficients, and they identify some parameter sets that a fit cannot resolve.

**Conventions.** Heat of total power amplitude $P$ and angular frequency $\omega$ enters at the surface $z=0$, with $z$ pointing into the stack. The temperature oscillation is $\mathrm{Re}[\theta e^{i\omega t}]$. Each layer has a conductivity $k$ and a volumetric heat capacity $C$; an interface may have a conductance $G$. These properties do not depend on temperature. The substrate is semi-infinite, $\theta\to0$ far from the source, and no heat leaves through the surface. The signal $H=|H|e^{i\varphi}$ is the surface temperature at a point, or its normalised average over a probe spot. For a parameter $x$, at fixed $P$ and $\omega$ and with the other parameters held,

$$\sigma_x=\frac{\partial\ln H}{\partial\ln x}=S_x+i\Phi_x,\qquad S_x=\frac{\partial\ln|H|}{\partial\ln x},\qquad \Phi_x=\frac{\partial\varphi}{\partial\ln x}.$$

## Problem 1: scale the material properties

Multiply every $k$, $C$ and $G$ by $\lambda$. What happens to $H$, and what follows for the sensitivities?

**Solution.** The equations are

$$i\omega C\theta=\nabla\cdot(k\nabla\theta),\qquad -k\,\partial_z\theta=G\,\Delta\theta,\qquad -k\,\partial_z\theta\big|_{z=0}=I(r).$$

The second holds at an interface, where the flux is continuous and $\Delta\theta$ is the temperature drop along $z$. In the third, the absorbed intensity $I$ integrates to $P$ over the surface.

Replace $\theta$ by $\theta/\lambda$ together with the new properties. Each product of a property and a temperature is then unchanged, so all three equations still hold. Hence $H\to H/\lambda$. Differentiating $\ln H$ with respect to $\ln\lambda$ at $\lambda=1$ gives

$$\sum\sigma_k+\sum\sigma_C+\sum\sigma_G=-1 .$$

The real part is the amplitude rule, with sum $-1$. The imaginary part is the phase rule, with sum $0$.

## Problem 2: scale the lengths

Let $L$ stand for every length: film thicknesses, heating radius, and the probe radius or position if there is one. Find a scaling that leaves all $C$ unchanged, and check it on a steadily heated half-space.

**Solution.** Take $L\to\lambda L$, $k\to\lambda^2k$, $G\to\lambda G$, and try $\theta'(\mathbf r)=\lambda^{-n}\theta(\mathbf r/\lambda)$.

- In the heat equation, two derivatives give $\lambda^{-2}$, which cancels the factor in $k$.
- At an interface, $k\,\partial_z\theta$ and $G\,\Delta\theta$ both acquire $\lambda^{1-n}$.
- At the surface, the same power covers an area larger by $\lambda^2$, so the intensity acquires $\lambda^{-2}$. This requires $1-n=-2$, or $n=3$.

Therefore $H\to\lambda^{-3}H$, and

$$2\sum\sigma_k+\sum\sigma_G+\sum\sigma_L=-3 .$$

Amplitudes again take the real part, $-3$, and phases the imaginary part, $0$. If the intensity were held fixed instead of the power, then $n=1$ and the right side would be $-1$.

For the check, let $I=\dfrac{P}{\pi w^2}e^{-r^2/w^2}$ and read the centre. A steady point source $q$ on a half-space produces $q/(2\pi kr)$ at distance $r$ on the surface, so

$$H=\int_0^\infty\frac{I(r)}{2\pi kr}\,2\pi r\,dr=\frac{P}{2\sqrt\pi\,k\,w}.$$

Thus $\sigma_k=-1$, $\sigma_C=0$ and $\sigma_w=-1$. The first sum is $-1$ and the second is $2(-1)-1=-3$.

## Problem 3: find what a fit cannot resolve

Which parameter sets do the scaling laws show cannot all be fitted from phases, from ratios, or from absolute amplitudes?

**Solution.** The ratio of in-phase to out-of-phase signal is a function of $\varphi$ alone. The logarithm of an amplitude ratio between two frequencies is a difference of two log amplitudes, whose right-hand sides cancel. Both sums are therefore zero for phases and for these ratios.

Let $J$ be the matrix whose rows are data points and whose columns are derivatives with respect to the logarithms of the parameters. For phases and ratios, $Jn_1=Jn_2=0$, where the entries are

| Direction | each $k$ | each $C$ | each $G$ | each $L$ |
|---|---|---|---|---|
| $n_1$ | 1 | 1 | 1 | 0 |
| $n_2$ | 2 | 0 | 1 | 1 |
| $3n_1-n_2$ | 1 | 3 | 2 | −1 |

Adding frequencies adds rows that obey the same relations. Consequently:

- All $k$, $C$ and $G$ cannot be fitted together, even with every length known.
- All $k$, $G$ and $L$ cannot be fitted together, even with every heat capacity known.

For absolute log amplitudes with known power and calibration, every entry of $Jn_1$ is $-1$ and every entry of $Jn_2$ is $-3$. The combination $3n_1-n_2$ gives zero, so all $k$, $C$, $G$ and $L$ cannot be fitted together. If an unknown calibration factor is fitted too, it can absorb the factors $\lambda^{-1}$ and $\lambda^{-3}$, and both restrictions listed for phases return.

## Problem 4: propagate errors of held parameters

Some parameters $u$ are fitted to phases or ratios and the others, $v$, are held. Define $E_{uv}=\partial\ln u/\partial\ln v$ at fixed data. What do the scaling laws say about $E$?

**Solution.** Assume that the model reproduces the data and that the columns $J_u$ of the fitted parameters are linearly independent. A small change of the held values is compensated if

$$J_u\,\delta\ln u+J_v\,\delta\ln v=0 .$$

Split either direction $n$ into its fitted part $n_u$ and held part $n_v$. Since $J_un_u+J_vn_v=0$, a held error $\varepsilon n_v$ produces the fitted error $\varepsilon n_u$, and independence of the columns makes this answer unique. For each fitted $u$,

$$\sum_{v\,\text{held}}n_vE_{uv}=n_u .$$

For a fitted conductivity this reads

$$\sum_{\text{held }k,C,G}E=1,\qquad 2\sum_{\text{held }k}E+\sum_{\text{held }G}E+\sum_{\text{held }L}E=2 .$$

If every $k$ and $G$ is fitted, a common fractional error $\varepsilon$ in all heat capacities shifts every $k$ and $G$ by $\varepsilon$. A common error $\varepsilon$ in all lengths shifts every $k$ by $2\varepsilon$ and every $G$ by $\varepsilon$.

## Problem 5: sensitivities of an Al/SiO2/Si stack

Model the stack as follows. The Al transducer has a uniform temperature through its thickness. The oxide conducts but stores no heat. A conductance $G$ separates Al from oxide, and the temperature is continuous at the oxide/Si boundary. Lateral heat flow is dropped, and the centre of the Gaussian spot of Problem 2 is read. Find all sensitivities and check both sums.

The silicon conductivity is 130 W/(m K) (compiled value, Ioffe Institute, temperature not stated). The other stack parameters are assumed:

| Assumed parameter | Value |
|---|---|
| $h_\mathrm{Al}$ | 80 nm |
| $C_\mathrm{Al}$ | 2.4 × 10⁶ J/(m³ K) |
| $h_\mathrm{ox}$ | 20 nm |
| $k_\mathrm{ox}$ | 1.3 W/(m K) |
| $G$ | 2 × 10⁸ W/(m² K) |
| $C_\mathrm{Si}$ | 1.6 × 10⁶ J/(m³ K) |

**Solution.** In silicon, $\theta\propto\exp(-z\sqrt{i\omega C_\mathrm{Si}/k_\mathrm{Si}})$. Its ratio of surface temperature to entering flux is

$$b=\frac{1}{\sqrt{i\omega k_\mathrm{Si}C_\mathrm{Si}}}=\frac{1-i}{\sqrt{2\omega k_\mathrm{Si}C_\mathrm{Si}}}.$$

The path below the Al has $Z=h_\mathrm{ox}/k_\mathrm{ox}+1/G+b$. The absorbed flux divides between heating the Al and flowing down this path, so

$$H=\frac{P}{\pi w^2}\,\beta Z,\qquad \beta=\frac{1}{1+i\omega C_\mathrm{Al}h_\mathrm{Al}Z}.$$

Differentiation gives $\partial\ln H/\partial\ln Z=\beta$ and the entries below. The numbers are for a frequency of 10 MHz, with $\Phi$ in radians.

| Parameter | $\sigma$ | $S$ | $\Phi$ |
|---|---|---|---|
| $k_\mathrm{ox}$ | $-\beta h_\mathrm{ox}/(k_\mathrm{ox}Z)$ | -0.502 | 0.031 |
| $k_\mathrm{Si}$ | $-\beta b/(2Z)$ | -0.095 | 0.107 |
| $C_\mathrm{Si}$ | $-\beta b/(2Z)$ | -0.095 | 0.107 |
| $C_\mathrm{Al}$ | $-(1-\beta)$ | -0.145 | -0.255 |
| $G$ | $-\beta/(GZ)$ | -0.163 | 0.010 |
| $h_\mathrm{Al}$ | $-(1-\beta)$ | -0.145 | -0.255 |
| $h_\mathrm{ox}$ | $+\beta h_\mathrm{ox}/(k_\mathrm{ox}Z)$ | 0.502 | -0.031 |
| $w$ | $-2$ | −2 | 0 |

The premises remove $k_\mathrm{Al}$ and $C_\mathrm{ox}$ from $H$, so their sensitivities are zero. The property sum is

$$-\frac{\beta}{Z}\left(\frac{h_\mathrm{ox}}{k_\mathrm{ox}}+\frac1G+b\right)-(1-\beta)=-\beta-(1-\beta)=-1 .$$

In the length rule, the oxide contributes $-2+1=-1$ times $\beta h_\mathrm{ox}/(k_\mathrm{ox}Z)$. The sum is therefore $-\beta-(1-\beta)-2=-3$.

## Problem 6: the uncertain transducer thickness

Phases at 1 MHz and 10 MHz are used to fit $k_\mathrm{ox}$ and $k_\mathrm{Si}$. All other parameters are held, and the entered Al thickness is too large by a small fraction $\delta$. Find the resulting errors, and evaluate them for $\delta=$ 5 %.

**Solution.** The matrix of the four phase sensitivities, with rows in order of frequency and columns $k_\mathrm{ox}$, $k_\mathrm{Si}$, has determinant −0.0178. It is nonzero, so Problem 4 applies. The spot radius does not affect the phase, and the length rule for each fitted conductivity becomes

$$E_{h_\mathrm{Al}}+E_{h_\mathrm{ox}}+E_G=2 .$$

**Silicon.** Errors in $h_\mathrm{ox}$ and $G$ change only the resistance $h_\mathrm{ox}/k_\mathrm{ox}+1/G$, which $k_\mathrm{ox}$ can restore. They leave $k_\mathrm{Si}$ unchanged, so $E_{h_\mathrm{ox}}=E_G=0$ and $E_{h_\mathrm{Al}}=2$.

**Oxide.** Keeping the same resistance fixed gives $E_{h_\mathrm{ox}}=1$ and $E_G=-r$, where

$$r=\frac{k_\mathrm{ox}}{Gh_\mathrm{ox}}$$

is the interface resistance divided by the oxide resistance. Hence $E_{h_\mathrm{Al}}=1+r$. To first order,

$$\boxed{\frac{\delta k_\mathrm{Si}}{k_\mathrm{Si}}=2\delta,\qquad \frac{\delta k_\mathrm{ox}}{k_\mathrm{ox}}=(1+r)\,\delta}$$

For the model stack $r=$ 0.325. A thickness entry that is 5 % too large raises the fitted $k_\mathrm{Si}$ by 10.0 %, or 13.0 W/(m K), and the fitted $k_\mathrm{ox}$ by 6.62 %.

The phases cannot reveal this error. For a finite factor $\lambda=1+\delta$ in $h_\mathrm{Al}$, the phase at every frequency is preserved when $Z\to Z/\lambda$. That is achieved by

$$k_\mathrm{Si}\to\lambda^2k_\mathrm{Si},\qquad \frac{h_\mathrm{ox}}{k_\mathrm{ox}}\to\frac1\lambda\left(\frac{h_\mathrm{ox}}{k_\mathrm{ox}}+\frac1G\right)-\frac1G ,$$

provided the new oxide resistance is positive. Within this model, more frequencies therefore do not remove the thickness error.

If the oxide thickness carries the same fractional error $\delta$, its coefficient adds. The error of $k_\mathrm{Si}$ remains $2\delta$, while that of $k_\mathrm{ox}$ becomes $(2+r)\delta$, or 11.6 % here.